# Langreth Rules with Mixed Components and the Component Dyson Equations: test program

```python
"""Langreth rules and the Dyson equation on the contour 0 -> T -> 0 -> -i beta.

Claim: the contour convolution C = A*B has the components
  C^R = A^R B^R,   C^< = A^R B^< + A^< B^A - i A^right B^left,
  C^right = A^R B^right + A^right B^M,  C^left = A^left B^A + A^M B^left,
  C^M = A^M B^M   (integrals over the inner time understood),
and these turn the contour Dyson equation into solvable component equations.
Here 'right' has its second argument on the vertical branch, 'left' its first,
and G(-i tau, -i tau') = i G^M(tau - tau').  Units: hbar = k_B = 1, hopping J = 1.
A contour point is stored as its path length s: forward, backward, vertical.
"""
import numpy as np
from scipy.linalg import expm

T_MAX, BETA = 5.0, 4.0
SITES, E_BEFORE, E_AFTER, V_BEFORE, V_AFTER = 10, -1.0, 0.5, 1.0, 0.6
U_BEFORE, U_AFTER = 2.0, 6.0
T_RUN = 4.0
GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(28)
NAMES = ("retarded", "lesser", "right", "left", "matsubara")


def contour_function(h_before, h_after, amp_before=1.0, amp_after=1.0):
    """amp(z) G_00(z,z') amp(z') for free fermions, thermal in h_before."""
    e_b, v_b = np.linalg.eigh(np.array(h_before, dtype=float))
    e_a, v_a = np.linalg.eigh(np.array(h_after, dtype=float))
    fermi = 1 / (np.exp(BETA * e_b) + 1)
    overlap = v_a.T @ v_b

    def leg(s, sign):
        vertical = (s > 2 * T_MAX)[:, None]
        tau = np.maximum(s - 2 * T_MAX, 0)[:, None]
        time = np.where(s <= T_MAX, s, 2 * T_MAX - s)[:, None]
        on_vertical = amp_before * v_b[0] * np.exp(sign * tau * e_b)
        on_real = amp_after * (v_a[0] * np.exp(1j * sign * time * e_a)) @ overlap
        return np.where(vertical, on_vertical, on_real)

    def value(s1, s2):
        s1, s2 = np.atleast_1d(s1), np.atleast_1d(s2)
        row, col = leg(s1, -1), leg(s2, 1)
        later = -1j * (row * (1 - fermi)) @ col.T
        earlier = 1j * (row * fermi) @ col.T
        return np.where(s1[:, None] > s2[None, :], later, earlier)
    return value


def vertical_point(tau):
    # the tiny shift keeps tau = 0 on the vertical branch
    return 2 * T_MAX + np.maximum(np.atleast_1d(tau), 1e-12)


def lesser(F, t1, t2):
    return F(np.atleast_1d(t1), 2 * T_MAX - np.atleast_1d(t2))


def greater(F, t1, t2):
    return F(2 * T_MAX - np.atleast_1d(t1), np.atleast_1d(t2))


def retarded(F, t1, t2):
    step = np.atleast_1d(t1)[:, None] >= np.atleast_1d(t2)[None, :]
    return step * (greater(F, t1, t2) - lesser(F, t1, t2))


def advanced(F, t1, t2):
    step = np.atleast_1d(t1)[:, None] <= np.atleast_1d(t2)[None, :]
    return step * (lesser(F, t1, t2) - greater(F, t1, t2))


def right_mixed(F, t, tau):
    return F(np.atleast_1d(t), vertical_point(tau))


def left_mixed(F, tau, t):
    return F(vertical_point(tau), np.atleast_1d(t))


def matsubara(F, tau1, tau2):
    return F(vertical_point(tau1), vertical_point(tau2)) / 1j


def component(F, name, t1, t2, a1, a2):
    if name == "retarded":
        return retarded(F, t1, t2)[0, 0]
    if name == "lesser":
        return lesser(F, t1, t2)[0, 0]
    if name == "right":
        return right_mixed(F, t1, a2)[0, 0]
    if name == "left":
        return left_mixed(F, a1, t2)[0, 0]
    return matsubara(F, a1, a2)[0, 0]


def nodes(*breaks):
    b = np.sort(np.array(breaks, dtype=float))
    half, mid = np.diff(b) / 2, (b[1:] + b[:-1]) / 2
    return ((mid[:, None] + half[:, None] * GAUSS_X).ravel(),
            (half[:, None] * GAUSS_W).ravel())


def contour_convolution(A, B):
    """The definition: one integral along the whole contour."""
    def value(s1, s2):
        p, q = np.atleast_1d(s1).item(), np.atleast_1d(s2).item()
        s, w = nodes(0, T_MAX, 2 * T_MAX, 2 * T_MAX + BETA, p, q)
        dz = np.where(s < T_MAX, 1, np.where(s < 2 * T_MAX, -1, -1j))
        return (A(p, s) * (w * dz)) @ B(s, q)
    return value


def join(left, right, w):
    return ((left * w) @ right)[0, 0]


def lesser_terms(A, B, t1, t2):
    x, wx = nodes(0, t1)
    y, wy = nodes(0, t2)
    a, wa = nodes(0, BETA)
    return np.array([
        join(retarded(A, t1, x), lesser(B, x, t2), wx),
        join(lesser(A, t1, y), advanced(B, y, t2), wy),
        -1j * join(right_mixed(A, t1, a), left_mixed(B, a, t2), wa)])


def langreth(A, B, name, t1, t2, a1, a2):
    if name == "retarded":
        x, w = nodes(t2, t1)
        return join(retarded(A, t1, x), retarded(B, x, t2), w)
    if name == "lesser":
        return lesser_terms(A, B, t1, t2).sum()
    if name == "right":
        x, w = nodes(0, t1)
        a, wa = nodes(0, a2, BETA)
        return (join(retarded(A, t1, x), right_mixed(B, x, a2), w)
                + join(right_mixed(A, t1, a), matsubara(B, a, a2), wa))
    if name == "left":
        x, w = nodes(0, t2)
        a, wa = nodes(0, a1, BETA)
        return (join(left_mixed(A, a1, x), advanced(B, x, t2), w)
                + join(matsubara(A, a1, a), left_mixed(B, a, t2), wa))
    a, wa = nodes(0, a1, a2, BETA)
    return join(matsubara(A, a1, a), matsubara(B, a, a2), wa)


def derivative(f, x, h=1e-3):
    return (8 * (f(x + h) - f(x - h)) - f(x + 2 * h) + f(x - 2 * h)) / (12 * h)


def dyson_residual(G, S, e_before, e_after, name, t1, t2, a1, a2):
    value = component(G, name, t1, t2, a1, a2)
    if name in ("left", "matsubara"):
        slope = derivative(lambda a: component(G, name, t1, t2, a, a2), a1)
        left_side = -slope - e_before * value
    else:
        slope = derivative(lambda t: component(G, name, t, t2, a1, a2), t1)
        left_side = 1j * slope - e_after * value
    return abs(left_side - langreth(S, G, name, t1, t2, a1, a2))


def chain(level, first_bond):
    h = -np.eye(SITES, k=1) - np.eye(SITES, k=-1)
    h[0, 0], h[0, 1], h[1, 0] = level, -first_bond, -first_bond
    return h


def fermi_matrix(h):
    e, v = np.linalg.eigh(h)
    return (v / (np.exp(BETA * e) + 1)) @ v.T


h_before, h_after = chain(E_BEFORE, V_BEFORE), chain(E_AFTER, V_AFTER)
h_bath = h_before[1:, 1:]
G = contour_function(h_before, h_after)
hyb = contour_function(h_bath, h_bath, V_BEFORE, V_AFTER)
POINTS = [(2.3, 1.1, 2.7, 0.9), (0.7, 1.9, 0.8, 3.1)]

# Convolution rules against the undivided contour integral
rule_error = 0.0
for A, B in ((G, hyb), (hyb, G)):
    direct = contour_convolution(A, B)
    for p in POINTS:
        for name in NAMES:
            rule_error = max(rule_error, abs(component(direct, name, *p)
                                             - langreth(A, B, name, *p)))
assert rule_error < 1e-9

# Product rules, components taken from the product on the contour
def parallel(s1, s2):
    return G(s1, s2) * hyb(s1, s2)


def bubble(s1, s2):
    return G(s1, s2) * hyb(s2, s1).T


product_error = 0.0
for t1, t2, a1, a2 in POINTS:
    pairs = [
        (retarded(parallel, t1, t2), retarded(G, t1, t2) * greater(hyb, t1, t2)
         + lesser(G, t1, t2) * retarded(hyb, t1, t2)),
        (matsubara(parallel, a1, a2),
         1j * matsubara(G, a1, a2) * matsubara(hyb, a1, a2)),
        (lesser(bubble, t1, t2), lesser(G, t1, t2) * greater(hyb, t2, t1)),
        (retarded(bubble, t1, t2), retarded(G, t1, t2) * lesser(hyb, t2, t1)
         + lesser(G, t1, t2) * advanced(hyb, t2, t1)),
        (right_mixed(bubble, t1, a2),
         right_mixed(G, t1, a2) * left_mixed(hyb, a2, t1)),
        (matsubara(bubble, a1, a2),
         1j * matsubara(G, a1, a2) * matsubara(hyb, a2, a1))]
    product_error = max([product_error] + [abs(x - y).max() for x, y in pairs])
assert product_error < 1e-10

# Dyson equation for the embedded site, component by component
chain_residual = max(dyson_residual(G, hyb, E_BEFORE, E_AFTER, name, *p)
                     for name in NAMES for p in POINTS)
assert chain_residual < 1e-7

# Symmetry, boundary values, and independence of G^R from the initial state
assert abs(left_mixed(G, 1.3, 2.0)
           - right_mixed(G, 2.0, BETA - 1.3).conj()).max() < 1e-10
assert abs(right_mixed(G, 0.0, 1.3) - 1j * matsubara(G, 0.0, 1.3)).max() < 1e-9
assert abs(lesser(G, 0.0, 2.0) + right_mixed(G, 2.0, 0.0).conj()).max() < 1e-9
other_start = contour_function(chain(2.0, 0.3), h_after)
assert abs(retarded(G, 2.3, 1.1) - retarded(other_start, 2.3, 1.1)).max() < 1e-10
assert abs(lesser(G, 2.3, 1.1) - lesser(other_start, 2.3, 1.1)).max() > 1e-2


# Solve the component equations using only the self-energy
def matsubara_from_frequencies(tau):
    iw = 1j * (2 * np.arange(4000) + 1) * np.pi / BETA
    e, v = np.linalg.eigh(h_bath)
    hyb_w = V_BEFORE**2 * (v[0]**2 / (iw[:, None] - e)).sum(axis=1)
    correction = 1 / (iw - E_BEFORE - hyb_w) - 1 / (iw - E_BEFORE)
    bare = -np.exp(-E_BEFORE * tau) / (1 + np.exp(-BETA * E_BEFORE))
    return bare + 2 / BETA * (np.exp(-np.outer(tau, iw)) @ correction).real


def march(kernel, dt, initial, source):
    """Trapezoidal solution of i dX/dt = E_AFTER X + int kernel X + source."""
    n = len(kernel) - 1
    X = np.zeros((n + 1, len(initial)), dtype=complex)
    X[0] = initial
    rate = E_AFTER * X[0] + source[0]
    local = E_AFTER + dt * kernel[0] / 2
    for k in range(1, n + 1):
        history = dt * (kernel[k] * X[0] / 2 + kernel[k - 1:0:-1] @ X[1:k])
        known = history + source[k]
        X[k] = (X[k - 1] - 0.5j * dt * (rate + known)) / (1 + 0.5j * dt * local)
        rate = local * X[k] + known
    return X


def solve_dyson(n):
    dt, t, tau = T_RUN / n, np.linspace(0, T_RUN, n + 1), np.linspace(0, BETA, n + 1)
    g_mat = matsubara_from_frequencies(tau)
    index = np.arange(n + 1)
    lag = index[:, None] - index[None, :]
    table = np.where(lag > 0, g_mat[abs(lag)], -g_mat[n - abs(lag)])
    np.fill_diagonal(table, (g_mat[0] - g_mat[n]) / 2)  # mean across the jump
    table[0, 0], table[n, n] = g_mat[0], -g_mat[n]
    w_tau = np.full(n + 1, BETA / n)
    w_tau[[0, n]] /= 2
    kernel = retarded(hyb, t, 0.0)[:, 0]
    hyb_right = right_mixed(hyb, t, tau) * w_tau
    g_ret = march(kernel, dt, np.array([-1j]), np.zeros((n + 1, 1)))[:, 0]
    g_right = march(kernel, dt, -1j * g_mat[::-1], hyb_right @ table)
    g_left = g_right[:, ::-1].conj().T
    g_adv = np.where(lag <= 0, g_ret[abs(lag)].conj(), 0) * dt
    g_adv[index, index] /= 2
    g_adv[0] /= 2
    g_adv[0, 0] = 0
    bath_source = lesser(hyb, t, t) @ g_adv
    full = march(kernel, dt, -g_right[:, 0].conj(),
                 bath_source - 1j * hyb_right @ g_left)
    n_start = full[0, 0].imag
    uncorrelated = march(kernel, dt, g_ret.conj() * n_start, bath_source)
    return g_mat, np.diag(full).imag, np.diag(uncorrelated).imag


def evolved(rho, t):
    u = expm(-1j * h_after * t)
    return u @ rho @ u.conj().T


rho_start = fermi_matrix(h_before)
rho_product = np.zeros_like(rho_start)
rho_product[0, 0] = rho_start[0, 0]
rho_product[1:, 1:] = fermi_matrix(h_bath)
sample_times = np.arange(5.0)
exact = np.array([evolved(rho_start, t)[0, 0].real for t in sample_times])
exact_product = np.array([evolved(rho_product, t)[0, 0].real for t in sample_times])
errors = []
for steps in (80, 160, 320):
    g_mat, density, density_product = solve_dyson(steps)
    pick = np.rint(sample_times * steps / T_RUN).astype(int)
    errors.append([abs(density[pick] - exact).max(),
                   abs(density_product[pick] - exact_product).max()])
errors = np.array(errors)
tau_grid = np.linspace(0, BETA, 321)[1:-1]
assert abs(g_mat[1:-1] - matsubara(G, tau_grid, 0.0)[:, 0]).max() < 1e-7
# second-order time stepping: error below 1e-3 and falling about fourfold
assert errors[-1].max() < 1e-3
assert 3.3 < errors[1, 0] / errors[2, 0] < 4.7
assert abs(exact - exact_product).max() > 1e-2

# Current and bond energy from the collision integral
chain_terms = {}
for t in (0.0, 1.0, 2.0, 4.0):
    terms = lesser_terms(hyb, G, t, t)
    slope = derivative(lambda x: evolved(rho_start, x)[0, 0].real, t)
    bond = 2 * h_after[0, 1] * evolved(rho_start, t)[0, 1].real
    assert abs(-2 * terms.sum().real - slope) < 1e-8
    assert abs(2 * terms.sum().imag - bond) < 1e-8
    chain_terms[t] = (terms, slope, bond)
G_rest = contour_function(h_before, h_before)
hyb_rest = contour_function(h_bath, h_bath, V_BEFORE, V_BEFORE)
rest = -2 * lesser_terms(hyb_rest, G_rest, 1.0, 1.0).real
assert abs(rest.sum()) < 1e-9 and abs(rest[2]) > 1e-3

# Half-filled Hubbard atom: an interacting self-energy known exactly
upper = contour_function([[U_BEFORE / 2]], [[U_AFTER / 2]])
lower = contour_function([[-U_BEFORE / 2]], [[-U_AFTER / 2]])
sigma = contour_function([[0.0]], [[0.0]], U_BEFORE / 2, U_AFTER / 2)


def atom(s1, s2):
    return (upper(s1, s2) + lower(s1, s2)) / 2


c = np.kron(np.array([[0.0, 1.0], [0.0, 0.0]]), np.eye(2))
n_up = c.T @ c
n_down = np.kron(np.eye(2), np.diag([0.0, 1.0]))
repulsion = (n_up - np.eye(4) / 2) @ (n_down - np.eye(4) / 2)
weight = expm(-BETA * U_BEFORE * repulsion)
weight /= np.trace(weight)


def heisenberg(op, t):
    u = expm(-1j * U_AFTER * repulsion * t)
    return u.conj().T @ op @ u


fock_lesser = 1j * np.trace(weight @ heisenberg(c.T, 1.1) @ heisenberg(c, 2.3))
boost = expm(0.9 * U_BEFORE * repulsion)
creation_tau = boost @ c.T @ np.linalg.inv(boost)
fock_right = 1j * np.trace(weight @ creation_tau @ heisenberg(c, 2.3))
assert abs(fock_lesser - lesser(atom, 2.3, 1.1)[0, 0]) < 1e-10
assert abs(fock_right - right_mixed(atom, 2.3, 0.9)[0, 0]) < 1e-10
atom_residual = max(dyson_residual(atom, sigma, 0.0, 0.0, name, *p)
                    for name in NAMES for p in POINTS)
assert atom_residual < 1e-7
double_fock = np.trace(weight @ n_up @ n_down)
atom_terms = {t: lesser_terms(sigma, atom, t, t) for t in (0.0, 0.5, 1.0)}
for terms in atom_terms.values():
    assert abs(0.25 + (-1j * terms.sum()) / U_AFTER - double_fock) < 1e-9

print("Energies in J, times in 1/J; Green functions as defined, hbar = 1")
print(f"chain: sites {SITES}, beta {BETA} 1/J, bath hopping 1 J, mu 0 J")
print(f"site level before, after: {E_BEFORE}, {E_AFTER} J")
print(f"first bond hopping before, after: {V_BEFORE}, {V_AFTER} J")
print("Convolution G*Delta at t=2.3, t'=1.1, tau=2.7, tau'=0.9 (1/J)")
direct = contour_convolution(G, hyb)
for name in NAMES:
    x = component(direct, name, *POINTS[0])
    y = langreth(G, hyb, name, *POINTS[0])
    print(f"  {name}: contour {x:.6f}, rule {y:.6f} J")
print(f"largest error, convolution rules: {rule_error:.1e} J")
print(f"largest error, product rules: {product_error:.1e} J^2")
print(f"largest Dyson residual, chain: {chain_residual:.1e} J")
print("Site occupation (dimensionless), solver with 320 steps")
print("  t (1/J): solved, exact; uncorrelated start: solved, exact")
for i, t in enumerate(sample_times):
    print(f"  {t:.0f}: {density[pick][i]:.5f}, {exact[i]:.5f}; "
          f"{density_product[pick][i]:.5f}, {exact_product[i]:.5f}")
for steps, err in zip((80, 160, 320), errors):
    print(f"  largest occupation error, {steps} steps: {err[0]:.2e}")
print("dn/dt (J) as -2 Re of terms R<, <A, mixed; then total")
for t, (terms, slope, bond) in chain_terms.items():
    x = -2 * terms.real + 0.0
    print(f"  t={t:.0f} 1/J: {x[0]:.5f}, {x[1]:.5f}, {x[2]:.5f}; {slope:.5f}")
print("Bond energy (J), hopping after the quench, as 2 Im of the same terms; then total")
for t, (terms, slope, bond) in chain_terms.items():
    x = 2 * terms.imag + 0.0
    print(f"  t={t:.0f} 1/J: {x[0]:.5f}, {x[1]:.5f}, {x[2]:.5f}; {bond:.5f}")
print(f"No quench, t=1 1/J, dn/dt terms: {rest[0]:.5f}, {rest[1]:.5f}, {rest[2]:.5f} J")
print(f"  their sum: {rest.sum():.1e} J")
print(f"Hubbard atom: U before, after {U_BEFORE}, {U_AFTER} J; beta {BETA} 1/J")
print(f"  largest Dyson residual, atom: {atom_residual:.1e} J")
print(f"  double occupancy from Fock space: {double_fock:.6f}")
print("  U(d-1/4) in J as Im of terms R<, <A, mixed; then d")
for t, terms in atom_terms.items():
    x = (-1j * terms).real + 0.0
    d = 0.25 + x.sum() / U_AFTER
    print(f"  t={t:.1f} 1/J: {x[0]:.5f}, {x[1]:.5f}, {x[2]:.5f}; d={d:.6f}")
print("every check passed")
```

Printed output:

```
Energies in J, times in 1/J; Green functions as defined, hbar = 1
chain: sites 10, beta 4.0 1/J, bath hopping 1 J, mu 0 J
site level before, after: -1.0, 0.5 J
first bond hopping before, after: 1.0, 0.6 J
Convolution G*Delta at t=2.3, t'=1.1, tau=2.7, tau'=0.9 (1/J)
  retarded: contour -0.288598+0.102108j, rule -0.288598+0.102108j J
  lesser: contour 0.025461-0.028905j, rule 0.025461-0.028905j J
  right: contour 0.105920+0.008506j, rule 0.105920+0.008506j J
  left: contour 0.001313+0.004671j, rule 0.001313+0.004671j J
  matsubara: contour -0.100275-0.000000j, rule -0.100275+0.000000j J
largest error, convolution rules: 3.3e-16 J
largest error, product rules: 1.4e-17 J^2
largest Dyson residual, chain: 2.3e-13 J
Site occupation (dimensionless), solver with 320 steps
  t (1/J): solved, exact; uncorrelated start: solved, exact
  0: 0.80938, 0.80938; 0.80938, 0.80938
  1: 0.65847, 0.65846; 0.70990, 0.70990
  2: 0.43827, 0.43826; 0.51150, 0.51150
  3: 0.31748, 0.31747; 0.35344, 0.35343
  4: 0.25907, 0.25906; 0.27641, 0.27641
  largest occupation error, 80 steps: 1.63e-04
  largest occupation error, 160 steps: 4.07e-05
  largest occupation error, 320 steps: 1.02e-05
dn/dt (J) as -2 Re of terms R<, <A, mixed; then total
  t=0 1/J: 0.00000, 0.00000, 0.00000; 0.00000
  t=1 1/J: -0.41391, 0.24416, -0.07474; -0.24449
  t=2 1/J: -0.35137, 0.19159, -0.00885; -0.16864
  t=4 1/J: -0.18396, 0.15470, -0.00674; -0.03600
Bond energy (J), hopping after the quench, as 2 Im of the same terms; then total
  t=0 1/J: 0.00000, 0.00000, -0.37167; -0.37167
  t=1 1/J: 0.05418, -0.17136, -0.19062; -0.30779
  t=2 1/J: 0.06232, -0.31121, -0.02650; -0.27539
  t=4 1/J: -0.00924, -0.29887, 0.00635; -0.30176
No quench, t=1 1/J, dn/dt terms: -0.98389, 0.80041, 0.18347 J
  their sum: -6.4e-15 J
Hubbard atom: U before, after 2.0, 6.0 J; beta 4.0 1/J
  largest Dyson residual, atom: 4.4e-12 J
  double occupancy from Fock space: 0.008993
  U(d-1/4) in J as Im of terms R<, <A, mixed; then d
  t=0.0 1/J: 0.00000, 0.00000, -1.44604; d=0.008993
  t=0.5 1/J: -1.34375, -0.00000, -0.10229; d=0.008993
  t=1.0 1/J: -2.87761, -0.00000, 1.43157; d=0.008993
every check passed
```
